# Stop Rule and Bias Correction for Weibull Slopes from Successive Breakdowns

A thin gate oxide held at constant voltage does not always fail once and for all. A small conducting spot may form, raise the leakage current by a step and leave the rest of the oxide under nearly the same stress. More spots follow, and one device yields a sequence of times \(t_1<t_2<\dots<t_n\). Can this sequence give the Weibull slope that would otherwise need the first-breakdown times of many devices?

It can, under conditions stated below, but the maximum-likelihood slope is too large on average when \(n\) is small. The setting to choose is therefore the stop rule of the record together with its bias correction. It belongs to the reliability analysis of breakdown data, not to an electronic-structure calculation.

## What the setting should be

Let \(\beta\) be the Weibull slope and \(\eta\) the scale time. Logarithms are natural.

- **Event stop:** the record ends at a preset count \(n\). With
\[
S=\sum_{i=1}^{n-1}\ln\frac{t_n}{t_i},
\]
use \(\beta_u=(n-2)/S\), for \(n\ge3\).
- **Time stop:** the record ends at a preset time \(T\), with \(n\) events seen. With
\[
S_T=\sum_{i=1}^{n}\ln\frac{T}{t_i},
\]
use \(\beta_u=(n-1)/S_T\), for \(n\ge2\).

The uncorrected estimates have \(n\) in both numerators. The rule must be fixed before the data are seen. A record cut short by a hard breakdown satisfies neither rule. If every new spot has the same independent chance of being hard, the event-stop correction still holds at a given count, with the hard event included as the last. If spots turn hard by growing with time, the end of the record depends on the earlier events, and the corrected slope can be biased.

## From oxide cells to a power law

Divide the oxide into \(M\) independent cells, each with \(k\) layers. A cell breaks down when every layer holds a trap. If a layer is occupied by time \(t\) with small probability \(ct^\alpha\), independently of the other layers, the cell has failed with probability
\[
F(t)=(ct^\alpha)^k=c^k t^{\alpha k}.
\]
The expected number of failed cells is
\[
\Lambda(t)=MF(t)=\left(\frac t\eta\right)^\beta,\qquad
\beta=\alpha k,\qquad \eta=(Mc^k)^{-1/\beta}.
\]

Take disjoint time intervals in which \(\Lambda\) grows by \(\Delta_j\). A cell fails in interval \(j\) with probability \(\Delta_j/M\). The counts \(n_j\) are multinomial, with \(r=\sum_j n_j\):
\[
P=\frac{M!}{(M-r)!\,M^r}\prod_j\frac{\Delta_j^{n_j}}{n_j!}
\left(1-\frac{\sum_j\Delta_j}{M}\right)^{M-r}.
\]
For \(M\to\infty\) at fixed \(r\) and \(\Delta_j\), the first fraction tends to 1 and the last factor to \(e^{-\sum_j\Delta_j}\). Thus
\[
P\to\prod_j e^{-\Delta_j}\frac{\Delta_j^{n_j}}{n_j!},
\]
which describes independent Poisson counts. The probability of no event before \(t\) is
\[
P(T_1>t)=e^{-(t/\eta)^\beta},
\]
where \(T_1\) is the first-breakdown time. This is the Weibull law, so the slope in the sequence is the slope of first breakdown for devices that share the same \(\eta\). If \(\eta\) varies between devices, the first-breakdown times of the whole population show a smaller apparent slope. For a normal spread of \(\ln\eta\) with standard deviation 0.4, a true slope of 1.5 appears as about 1.26 in a maximum-likelihood Weibull fit to a large population, and as 1.35 to 1.36 in a straight-line fit over the whole Weibull plot, depending on which axis is regressed on which. The lowest 10% of the plot still shows a slope close to 1.5.

## The likelihood and its maximum

The event rate is
\[
\lambda(t)=\frac{d\Lambda}{dt}=\frac\beta\eta\left(\frac t\eta\right)^{\beta-1}.
\]
With \(t_0=0\), each event contributes the probability of an empty gap, \(e^{-[\Lambda(t_i)-\Lambda(t_{i-1})]}\), times the rate at its end. The exponents telescope:
\[
L=e^{-\Lambda(t_n)}\prod_{i=1}^n\lambda(t_i).
\]
Its logarithm is
\[
\ell=n\ln\beta-n\beta\ln\eta+(\beta-1)\sum_{i=1}^n\ln t_i-\left(\frac{t_n}{\eta}\right)^\beta.
\]

At fixed \(\beta\), set \(u=\eta^{-\beta}\). The terms containing \(u\) are \(n\ln u-ut_n^\beta\). Their derivative \(n/u-t_n^\beta\) vanishes at \(u=n/t_n^\beta\), and their second derivative \(-n/u^2\) is negative. Hence
\[
\left(\frac{t_n}{\eta}\right)^\beta=n .
\]
At this maximum, \(-n\beta\ln\eta=n\ln n-n\beta\ln t_n\). Inserting it gives
\[
\ell_{\max}(\beta)=n\ln\beta-\beta\sum_{i=1}^n(\ln t_n-\ln t_i)+C,
\]
where \(C=n\ln n-n-\sum_i\ln t_i\) does not depend on \(\beta\). The term \(i=n\) is zero, so the sum is \(S\). Setting the derivative \(n/\beta-S\) to zero gives
\[
\hat\beta=\frac nS,\qquad \hat\eta=\frac{t_n}{n^{1/\hat\beta}}.
\]
The second derivative \(-n/\beta^2\) is negative everywhere, so this is the global maximum.

## Why the raw slope is too large

Use the dimensionless times \(x_i=(t_i/\eta)^\beta\). They are the arrivals of a Poisson process of unit rate, with joint density \(e^{-x_n}\) for \(0<x_1<\dots<x_n\). At fixed \(x_n\) this density does not depend on the earlier arrivals. They are therefore \(n-1\) independent uniform variables on \((0,x_n)\), put in order.

The order does not affect a sum. For a uniform fraction \(v=x_i/x_n\),
\[
P(-\ln v>a)=P(v<e^{-a})=e^{-a}.
\]
Each \(-\ln v\) is thus a unit exponential variable. Since \(x_n/x_i=(t_n/t_i)^\beta\),
\[
G=\beta S=\sum_{i=1}^{n-1}\ln\frac{x_n}{x_i}
\]
is a sum of \(m=n-1\) such variables. It has the Gamma density \(g^{m-1}e^{-g}/\Gamma(m)\), whatever the value of \(t_n\).

Its inverse moments follow by integration:
\[
E\!\left[\frac1G\right]=\frac{\Gamma(m-1)}{\Gamma(m)}=\frac1{n-2},
\]
\[
E\!\left[\frac1{G^2}\right]=\frac{\Gamma(m-2)}{\Gamma(m)}=\frac1{(n-2)(n-3)}.
\]
Because \(\hat\beta=n\beta/G\),
\[
E[\hat\beta]=\frac{n}{n-2}\beta
=\frac n{n-1}\,\frac{n-1}{n-2}\,\beta .
\]
The two factors have different origins. The first arises because the last event is counted in the numerator but adds nothing to \(S\). The second arises because the mean of \(1/G\) exceeds the inverse of its mean, \(1/(n-1)\).

The corrected estimate \(\beta_u=(n-2)\beta/G\) has mean \(\beta\) and variance
\[
\operatorname{Var}\beta_u=\beta^2\left[\frac{(n-2)^2}{(n-2)(n-3)}-1\right]
=\frac{\beta^2}{n-3}.
\]
At \(n=2\) the mean of \(\hat\beta\) is infinite. At \(n=3\) the mean is finite but the variance is not. For large \(n\) the relative bias of \(\hat\beta\) falls as \(2/n\), faster than the relative spread \(1/\sqrt n\). A relative standard deviation of 20% requires \(n-3=25\), or 28 events.

For an interval, substitute \(z=2G\). The density becomes \(z^{m-1}e^{-z/2}/[2^m\Gamma(m)]\), the chi-square law with \(2(n-1)\) degrees of freedom. If \(q_5\) and \(q_{95}\) are its 5% and 95% points, a 90% interval is
\[
\frac{q_5}{2S}<\beta<\frac{q_{95}}{2S}.
\]

In 160,000 simulated devices stopped at ten events, the mean of \(\hat\beta/\beta\) was 1.2475, against the predicted 1.2500. The mean of \(\beta_u/\beta\) was 0.9980 and its standard deviation 0.379, against 0.378. The offset of the mean from 1 is about two standard errors. The interval contained the true slope in 90.09% of cases.

The result for \(S\) does not need many cells if \(F\) is a pure power law. Given the \(n\)-th smallest cell time, the earlier ones are independent draws with distribution \(F(t)/F(t_n)=(t/t_n)^\beta\), which leads to the same exponentials. A layer-by-layer simulation of 8000 devices with 500 cells each gave a mean corrected slope of 1.501 for a true slope of 1.5.

## When the clock ends the record

For a preset time \(T\), the likelihood is \(e^{-\Lambda(T)}\prod_i\lambda(t_i)\). The same maximization over \(\eta\) gives \((T/\eta)^\beta=n\), and then \(\hat\beta=n/S_T\).

Let \(X=(T/\eta)^\beta\). Dividing the joint density \(e^{-X}\) by the probability of \(n\) events, \(e^{-X}X^n/n!\), gives \(n!/X^n\). All \(n\) event positions are now independent uniform variables before ordering. Thus \(\beta S_T\) is Gamma with \(m=n\), and at given \(n\)
\[
E[\hat\beta\mid n]=\frac n{n-1}\beta .
\]
The corrected estimate has standard deviation \(\beta/\sqrt{n-2}\) for \(n\ge3\). In simulated records with six events before the stop time, the mean of \(\hat\beta/\beta\) was 1.2035; the formula gives 1.2000.

Using the time-stop factor on an event-stopped record leaves a mean of \((n-1)\beta/(n-2)\), which is 12.5% too high for ten events.

## Several devices and missed events

Suppose \(K\) devices share \(\beta\) but have different \(\eta\), and each is stopped at \(n\) events. Maximizing over every \(\eta\) separately leaves \(Kn\ln\beta-\beta\sum S\), so the raw pooled slope is \(Kn/\sum S\). The sum \(\beta\sum S\) is Gamma with \(m=K(n-1)\). Hence
\[
\beta_u=\frac{K(n-1)-1}{\sum S},\qquad
\frac{\operatorname{sd}\beta_u}{\beta}=\frac1{\sqrt{K(n-1)-2}}.
\]
As \(K\) grows, the raw pooled slope tends to \(n\beta/(n-1)\), not to \(\beta\). Only the second of the two bias factors averages away. For ten events the remaining excess is 11%; pooling all simulated devices gave 10.9%.

If each event is missed independently with the same probability \(p\), the expected count becomes \((1-p)(t/\eta)^\beta\). This is again a power law with slope \(\beta\) and scale \(\eta(1-p)^{-1/\beta}\). With 30% of events missed, the simulated mean corrected slope was 1.499 for a true 1.5. A miss probability that changes during the test does not have this protection.

## A ten-event record

A record was simulated with \(\alpha=0.5\), \(k=3\) and \(\eta=1000\) s, so \(\beta=1.5\). Its times in seconds are

831.8, 1672.7, 1927.7, 2354.9, 2616.2, 2864.5, 3183.6, 4545.8, 4575.6, 4606.5.

The first logarithm is \(\ln(4606.5/831.8)=1.712\), and all nine add to \(S=5.697\). Therefore
\[
\hat\beta=\frac{10}{5.697}=1.755,\qquad
\beta_u=\frac8{5.697}=1.404 .
\]
The chi-square points are 9.390 and 28.869. Dividing by \(2S=11.394\) gives a 90% interval from 0.82 to 2.53. The correction removes an average error; it does not make one short record precise.

Extrapolation needs separate care. Let \(h=-\ln(1-10^{-4})\), the expected count at which 100 ppm of devices have had a first breakdown. Since \(\eta=t_n n^{-1/\beta}\) in the fit, the corresponding time is
\[
t_p=t_n\left(\frac hn\right)^{1/\beta}.
\]
The raw slope gives 6.5 s, the corrected slope 1.3 s, and the true model 2.2 s. The quantity that enters \(\ln t_p\) is \(1/\beta\), and \(E[S]=(n-1)/\beta\). Its unbiased estimate is therefore \(S/(n-1)\), neither \(S/n\) nor \(S/(n-2)\). Here \(S/9=0.633\) gives \(t_p\approx3.2\) s. Its standard deviation, \(1/(\beta\sqrt{n-1})=0.22\), multiplies \(\ln(n/h)=11.5\). At fixed \(t_n\), one standard deviation thus changes \(t_p\) by a factor of about 13. A single ten-event record is too short for this extrapolation.

## Use on real oxides

The parameters represent accelerated stress of ultrathin SiO\(_2\): 2.2 nm thickness, 100 µm² area, 2.9 V and 398 K. They are rough values, and a slope between 1 and 2 is reasonable at this thickness. Voltage divided by thickness is 13.2 MV/cm, but this is not the oxide field. For an n-type polysilicon gate on p-type silicon in inversion, the field is lower for two reasons. Gate depletion takes a few tenths of a volt, and so does the part of the silicon band bending that the flat-band voltage does not offset. Among the effects sized in this section, the loss of stress voltage through the spots changes the slope most. With 10 µA per spot and 100 Ω in series, nine spots remove 9 mV. If damage speed varies as the 44th power of voltage, it falls to \((1-0.009/2.9)^{44}=0.872\) of its initial value. Later gaps are stretched more than earlier ones, \(S\) grows, and the mean corrected slope falls by 4.8%. This figure treats the voltage loss as a slowed clock for accumulated damage. If instead the event rate at elapsed time \(t\) is multiplied by the voltage factor raised to the power \(\beta\), the fall is 6.1%. A mean detection delay of 20 s raises it by 0.95%, and saturation of trap occupation lowers it by 0.15%. Heating by the spots, averaged over the area, is about 0.12 K for a silicon conductivity of 100 W/(m K) and changes the damage rate by 0.5% for an activation energy of 0.6 eV; 10 nm from a spot the rise is about 5 K. The steady tunnelling current depends strongly on the barrier and the oxide field. With an assumed density of 30 A/cm², probably on the high side for this oxide, it is 30 µA and causes a 3 mV drop; as long as this drop stays constant, it is absorbed into \(\eta\).

These shifts are small beside the 38% statistical spread of one device, but this rests on the assumed 10 µA per spot and 100 Ω in series. At 30 µA per spot the voltage loss lowers the mean corrected slope by 14%, and at 100 µA by 38% (17% and 44% if the event rate is scaled instead of the damage clock). Even at 10 µA, pooling changes the balance: with ten events each, the pooled slope is shifted by about 4.5%, and the spread falls to that size at about 55 devices. Beyond that, a lower series resistance or a model of the voltage loss is worth more than further records. Spatially correlated spots violate the independence assumption, and their effect has not been sized. The remaining values are in the numerical output.

## Table of computed values

```
Model: alpha 0.50, layers 3, slope 1.50
Model scale time: 1000 s
Record, events 1-5 (s): 831.8 1672.7 1927.7 2354.9 2616.2
Record, events 6-10 (s): 2864.5 3183.6 4545.8 4575.6 4606.5
Record log sum S: 5.6970
Raw slope: 1.7553
Corrected slope: 1.4042
Numerically maximized slope: 1.7553
Maximum-likelihood scale: 1240.7 s
Chi-square 5% and 95% points: 9.390, 28.869
90% slope interval: 0.824 to 2.534
100 ppm time, raw slope: 6.529 s
100 ppm time, corrected slope: 1.267 s
100 ppm time, model: 2.155 s
Simulated devices: 160000
n=6: raw mean/beta 1.4954, formula 1.5000
n=6: corrected mean/beta 0.9969
n=6: corrected sd/beta 0.5752, formula 0.5774
n=10: raw mean/beta 1.2475, formula 1.2500
n=10: corrected mean/beta 0.9980
n=10: corrected sd/beta 0.3786, formula 0.3780
n=20: raw mean/beta 1.1101, formula 1.1111
n=20: corrected mean/beta 0.9991
n=20: corrected sd/beta 0.2410, formula 0.2425
Coverage of 90% interval: 90.09 %
Explicit cells: corrected mean slope 1.5012
Explicit cells per device: 500; devices: 8000
Two-event density integral: 1.000000
Time stop, n=6: raw mean/beta 1.2035
Time-stop formula: 1.2000
Pool of 8: raw mean/beta 1.1246
Pool: corrected mean/beta 0.9981
Pool: corrected sd/beta 0.1181
All devices pooled: raw/beta 1.1093
Missed fraction 0.30: slope 1.4986
Oxide: 2.2 nm, 100 um2, 398 K
Gate voltage: 2.9 V; V/thickness: 13.2 MV/cm
Tunnel density: 30 A/cm2
Tunnel current: 30 uA; drop 3.0 mV
Spot current: 10 uA; resistance 100 ohm
Voltage exponent: 44
Drop before last event: 9.0 mV; clock speed 0.872
Slope change, voltage feedback: -4.83 %
Mean detection delay: 20 s
Slope change, detection delay: 0.95 %
Cell width: 0.733 nm; cells 1.860e+08
Trap occupation near last event: 0.00377
Slope change, trap saturation: -0.148 %
Activation: 0.6 eV; Si 100 W/(m K)
Spot power: 0.261 mW; mean heating 0.116 K
Damage-rate change from heating: 0.51 %
```
